# Zener ordering: how interstitials make a bcc crystal tetragonal

An interstitial atom on an octahedral site of a body-centred cubic (bcc) metal strains the crystal differently along one cube axis than along the other two. If many interstitials choose the same axis, the crystal becomes tetragonal, and the shared strain lowers their energy. Configurational entropy opposes this choice. The derivation below finds the temperature at which order wins, the size of the jump in order, and the temperature at which the cubic state loses its stability.

## 1. Premises and notation

The bcc lattice has three octahedral sites per metal atom. They form three sublattices, labelled $i=1,2,3$ by the cube axis along which a site has its two nearest metal atoms. Each sublattice offers one site per metal atom.

- There are $c$ interstitials per metal atom. A fraction $x_i$ of them sits on sublattice $i$, with $x_1+x_2+x_3=1$.
- The composition $c$ is fixed and uniform, so separation into regions of different $c$ is excluded.
- Interstitials interact through the homogeneous strain of the crystal. At zero strain their energy does not depend on the $x_i$.
- The crystal is free of external stress, and elasticity is linear.
- Sites are filled at random within each sublattice. This is the mean-field assumption.
- The solution is dilute: the limit $c\to0$ is taken at a fixed ratio of thermal energy to ordering energy.
- Elastic constants and strain coefficients do not depend on temperature or on $c$.

Boltzmann's constant is $k$. Strains are measured from the interstitial-free crystal, whose volume per metal atom is $\Omega$.

## 2. The strain energy

Let $\lambda_1$ be the stress-free strain per unit $c$ along the axis of an occupied sublattice, and $\lambda_2$ the strain per unit $c$ along each of the other two axes. Adding the contributions of the three sublattices gives the stress-free strain along axis $i$:

$$\varepsilon_i^0=c\,[x_i\lambda_1+(1-x_i)\lambda_2].$$

Its mean over the axes is $\bar\varepsilon=c(\lambda_1+2\lambda_2)/3$, which does not contain the $x_i$. The departure from the mean is

$$d_i=\varepsilon_i^0-\bar\varepsilon=c\,\Delta\lambda\,(x_i-1/3),\qquad \Delta\lambda=\lambda_1-\lambda_2 .$$

For strains along the cube axes, write the elastic energy density as $\tfrac12\varepsilon C\varepsilon$, where $C$ is the 3 by 3 matrix with $C_{11}$ on the diagonal and $C_{12}$ elsewhere. The elastic energy per metal atom, including the linear coupling to the interstitials, is

$$u(\varepsilon)=\Omega\left[\tfrac12\,\varepsilon C\varepsilon-\varepsilon C\varepsilon^0\right].$$

This form vanishes at zero strain, as the premises require, and for a stable crystal its minimum lies at $\varepsilon=\varepsilon^0$. The relaxed energy is therefore

$$u=-\frac{\Omega}{2}\,\varepsilon^0C\varepsilon^0
=-\frac{\Omega}{2}\left[(C_{11}-C_{12})\sum_i d_i^2+3(C_{11}+2C_{12})\bar\varepsilon^{\,2}\right].$$

The last term is constant at fixed $c$ and can be dropped. What remains is

$$u=-\frac32Ac^2\sum_i(x_i-1/3)^2,\qquad
A=\frac{\Omega\,(C_{11}-C_{12})\,(\Delta\lambda)^2}{3}.$$

The sign of $\Delta\lambda$ does not matter, because it enters squared.

## 3. The entropy

In a crystal of $N$ metal atoms, sublattice $i$ has $N$ sites, of which a fraction $y_i=cx_i$ is occupied. Counting the arrangements with binomial coefficients and applying Stirling's formula for large $N$ gives the entropy per metal atom:

$$S=-k\sum_i\left[y_i\ln y_i+(1-y_i)\ln(1-y_i)\right].$$

For small $y$, $(1-y)\ln(1-y)=-y+y^2/2+\dots$. Since $\sum_i y_i=c$, the linear terms add up to a constant. Hence

$$S=-kc\sum_i x_i\ln x_i-kc\ln c+kc+O(c^2).$$

Now divide the free energy $u-TS$ by $c$ to obtain its value per interstitial. Dropping terms independent of the $x_i$ leaves

$$g=kT\sum_i x_i\ln x_i-\frac32Ac\sum_i(x_i-1/3)^2 .$$

The omitted entropy terms contribute to $g/kT$ in proportion to $c$. They vanish in the stated limit, $c\to0$ at fixed $kT/(Ac)$.

## 4. Why one order parameter is enough

The variables $x_i$ could in principle take three different values. At the minimum of $g$ they do not.

First, no $x_i$ is zero at the minimum. The slope of $x\ln x$ tends to $-\infty$ as $x\to0$, so moving a few interstitials onto an empty sublattice lowers $g$.

At an interior minimum, a Lagrange multiplier $\mu$ for the constraint $\sum_i x_i=1$ gives

$$kT(\ln x_i+1)-3Ac\,(x_i-1/3)=\mu\qquad(i=1,2,3).$$

The left side is a strictly concave function of $x_i$, so it takes a given value at most twice. At least two of the three fractions must be equal. Labelling the remaining sublattice 1, we can write

$$x_1=\frac{1+2\eta}{3},\qquad x_2=x_3=\frac{1-\eta}{3},\qquad -\frac12<\eta<1 .$$

The cubic state is $\eta=0$. Since $\sum_i(x_i-1/3)^2=2\eta^2/3$, the strain energy per metal atom becomes $-Ac^2\eta^2$.

Measure $g$ from its value in the cubic state and divide by $Ac$. With the reduced temperature $t=kT/(Ac)$, this gives

$$\varphi(\eta)=t\,s(\eta)-\eta^2,$$

$$s(\eta)=\frac{1+2\eta}{3}\ln(1+2\eta)+\frac{2(1-\eta)}{3}\ln(1-\eta).$$

Here $ks$ is the entropy lost per interstitial on ordering. Its derivatives are

$$s'=\frac23\ln\frac{1+2\eta}{1-\eta},\qquad
s''=\frac{2}{(1+2\eta)(1-\eta)} .$$

Because $s(0)=s'(0)=0$ and $s''>0$, the function $s$ is positive for $\eta\neq0$.

## 5. Where the cubic state becomes unstable

Near $\eta=0$ the expansion is

$$\varphi=(t-1)\eta^2-\frac{t}{3}\eta^3+\dots$$

The quadratic coefficient changes sign at $t=1$, that is, at

$$kT_i=Ac .$$

Stability must also hold against changes that make all three fractions different. Take $x_1$ and $x_2$ as independent variables, with $x_3=1-x_1-x_2$. The matrix of second derivatives of $g/(Ac)$ at the cubic point is

$$3(t-1)\begin{pmatrix}2&1\\1&2\end{pmatrix}.$$

The numerical matrix has eigenvalues 1 and 3, both positive. The cubic state is thus a local minimum for $t>1$ and is unstable for $t<1$, whichever direction is chosen.

The cubic term in $\varphi$ shows that $\eta$ and $-\eta$ are not equivalent: filling one sublattice preferentially differs from depleting one. This asymmetry allows an ordered state to win before $t$ has fallen to 1.

## 6. Where the ordered state wins

The cubic state has the lowest free energy as long as $t\,s(\eta)\ge\eta^2$ for every allowed $\eta$. This is the same as requiring $t$ to be at least the maximum of

$$R(\eta)=\frac{\eta^2}{s(\eta)},\qquad R(0)=1,$$

where the value at zero is the limit. To locate the maximum, differentiate:

$$R'=-\frac{\eta D}{s^2},\qquad D(\eta)=\eta s'-2s .$$

The function $D$ satisfies $D(0)=D'(0)=0$ and

$$D''=\frac{2\eta(4\eta-1)}{[(1+2\eta)(1-\eta)]^2}.$$

Its sign follows in three steps.

1. **Negative $\eta$.** Here $D''>0$, so $D>0$ and $R'>0$. Thus $R$ rises towards $R(0)=1$ and stays below 1.
2. **From 0 to 1/4.** Here $D''<0$, so $D<0$ and $R$ increases.
3. **From 1/4 to 1.** Here $D$ is convex and starts from a negative value. Substituting $\eta=1/2$ gives

$$s(1/2)=\frac{\ln2}{3},\qquad s'(1/2)=\frac{4\ln2}{3},\qquad
D(1/2)=\frac{2\ln2}{3}-\frac{2\ln2}{3}=0 .$$

By convexity, $D$ is negative between 1/4 and 1/2 and positive beyond 1/2. So $R$ rises up to $\eta=1/2$ and falls afterwards. Its maximum is

$$t_0=R(1/2)=\frac{1/4}{(\ln2)/3}=\frac{3}{4\ln2},$$

which equals 1.082. The transition temperature $T_0$ is therefore given by

$$\boxed{kT_0=\frac{3Ac}{4\ln2}}$$

At $T_0$ the states $\eta=0$ and $\eta=1/2$ have equal free energy, and every other $\eta$ lies higher. On cooling through $T_0$, the equilibrium order parameter jumps from 0 to 1/2. The occupation fractions jump from $(1/3,1/3,1/3)$ to $(2/3,1/6,1/6)$.

## 7. Order below the transition

For $t<t_0$ we have $\varphi(1/2)<0$, so the equilibrium state is ordered. Setting $\varphi'=0$ for $\eta\neq0$ gives

$$t=\frac{2\eta}{s'}=\frac{3\eta}{\ln[(1+2\eta)/(1-\eta)]} .$$

Inserting this into $\varphi$ yields $\varphi=-\eta D/s'$. Since $\eta/s'$ is positive, a negative $\varphi$ requires $D>0$. By section 6, either $\eta>1/2$ or $\eta<0$.

The negative branch does not win. For $0<\eta<1/2$,

$$s''(\eta)-s''(-\eta)=-\frac{4\eta}{(1-4\eta^2)(1-\eta^2)}<0 .$$

The difference $s(\eta)-s(-\eta)$ has zero value and zero slope at $\eta=0$, so it is negative throughout this interval. A positive $\eta$ thus costs less entropy than its mirror value, while the strain energy is the same.

Equilibrium therefore has $\eta>1/2$. On this branch $dt/d\eta=-2D'/s'^2$. The slope $D'$ is positive there, because $D$ is convex and has risen from a negative value to zero at 1/2. Each $t$ between 0 and $t_0$ then belongs to one $\eta$, which grows on cooling.

The jump carries latent heat. On heating through $T_0$, the entropy per interstitial rises by $k(\ln2)/3$, so the heat absorbed is

$$L=T_0\,\frac{k\ln2}{3}=\frac{Ac}{4}.$$

This equals the strain energy $Ac\eta^2$ given up at $\eta=1/2$, as equality of the free energies demands.

| Reduced temperature $t=kT/(Ac)$ | Cubic state | Equilibrium state |
|---|---|---|
| $t>t_0$ | lowest free energy | cubic |
| $t=t_0$ | tied with $\eta=1/2$ | coexistence |
| $1<t<t_0$ | locally stable | ordered, $\eta>1/2$ |
| $t<1$ | unstable | ordered, $\eta>1/2$ |

**The role of mechanical constraint.** Suppose all strains are held at zero instead of being free to relax. Then $u=0$ for every set of $x_i$, and $g$ contains only the entropy term. Its minimum is the cubic distribution at every $T>0$. In this model, fully clamping the metal removes the transition.

## 8. Illustration: oxygen in bcc tantalum

Consider a stress-free tantalum crystal with $c=$ 0.02 oxygen atoms per metal atom, all on octahedral sites as the model prescribes. The compiled room-temperature elastic constants listed by D. N. Blaschke are $C_{11}=$ 260.2 GPa and $C_{12}=$ 154.4 GPa. Two further parameters are assumed: a volume per metal atom $\Omega=$ 0.018 nm³ and a strain anisotropy $\Delta\lambda=$ 0.6.

**Ordering energy.** The formula of section 2 gives

$$A=\frac{\Omega(C_{11}-C_{12})(\Delta\lambda)^2}{3},$$

which is 1.43 eV. Multiplication by $c$ gives $Ac=$ 28.5 meV.

**Characteristic temperatures.** The cubic state becomes unstable at $T_i=Ac/k=$ 331 K. The first-order transition lies at $T_0=3Ac/(4k\ln2)=$ 358 K.

**Strain jump.** Since $x_1-x_2=\eta$, the difference between the strains along axis 1 and axis 2 is $c\,\Delta\lambda\,\eta$. At $T_0$ it jumps from zero to 0.60 percent.

**State at 300 K.** This temperature lies below both $T_i$ and $T_0$, so the model crystal is ordered. The reduced temperature is $t=$ 0.906. Solving the equation of section 7 on the branch $\eta>1/2$ gives $\eta=$ 0.829. The favoured sublattice then holds a fraction $x_1=$ 0.886 of the oxygen, and the strain difference is 0.995 percent.

These temperatures and strains belong to the model with the assumed $\Omega$ and $\Delta\lambda$. At fixed $A$, both $T_i$ and $T_0$ are proportional to $c$, so halving the oxygen content halves them.